**Problem.** (a) Find all crystal classes obtained from the rotation group $D_4$ by multiplying some of its rotations by the inversion $i=-\mathbf 1$. (b) Compare with the general count of crystal classes.

**Conventions.** Matrices act on column vectors, and $AB$ applies $B$ first. Point groups conjugate in $O(3)$ belong to one class, named by its Schoenflies symbol. Given are the classes $C_{4\mathrm v}$ for PbTiO$_3$ and $D_{2\mathrm d}$ for chalcopyrite CuInSe$_2$.

## (a) Two generators

Take a primitive tetragonal lattice with the constants of PbTiO$_3$ at 300 K, $a=$ 3.904 Å and $c=$ 4.152 Å (compiled values, Wikipedia), so $c/a=$ 1.064. Since $a<c$, the shortest lattice vectors are $\pm a\hat x,\pm a\hat y$. A rotation that preserves the lattice permutes them: four images for $\hat x$, then two for $\hat y$, and $\det=1$ fixes the image of $\hat z$. These eight rotations form $R=D_4=\{A^kB^l\}$, with $k=0,\dots,3$, $l=0,1$ and

$$A=\begin{pmatrix}0&-1&0\\1&0&0\\0&0&1\end{pmatrix},\quad B=\begin{pmatrix}1&0&0\\0&-1&0\\0&0&-1\end{pmatrix},\quad A^4=B^2=\mathbf 1,\quad BAB=A^{-1}.$$

Attach signs $\alpha,\beta=\pm1$ to the generators. The relations survive, so

$$G_{\alpha\beta}=\{\alpha^k\beta^l A^kB^l\}$$

is a group isomorphic to $R$. Its rotations form $H$. The number of independent polar vectors it leaves fixed is the average trace. With $\operatorname{tr}A^k=1+2\cos(k\pi/2)$ and $\operatorname{tr}A^kB=-1$,

$$n=\frac18\sum_{k=0}^{3}\alpha^k\left[1-\beta+2\cos\frac{k\pi}{2}\right]=\frac{(1+\alpha)(1-\beta)}{4}.$$

| $(\alpha,\beta)$ | $H$ | $G_{\alpha\beta}$ | $n$ |
|---|---|---|---|
| $(+,+)$ | $D_4$ | $D_4$ | 0 |
| $(+,-)$ | $C_4$ | $C_{4\mathrm v}$ | 1, along $z$ |
| $(-,+)$ | $D_2$, axes $x,y,z$ | $D_{2\mathrm d}$ | 0 |
| $(-,-)$ | $D_2$, axis $z$ and diagonal axes | $D_{2\mathrm d}$ | 0 |

A turn by $\pi/4$ about $z$ leaves $A$ unchanged and takes $B$ to $AB$, hence $G_{-+}$ to $G_{--}$. These two are one class. **Result:** $D_4$ yields two new classes, $C_{4\mathrm v}$ (PbTiO$_3$) and $D_{2\mathrm d}$ (CuInSe$_2$). Symmetry allows a polar vector in the first and forbids it in the second.

## (b) General statement

Let $G$ be a finite subgroup of $O(3)$ with rotations $H$.

- If $G=H$, it is a rotation group $R$.
- If $i\in G$, then $G=H\cup iH=R\times C_i$ with $R=H$.
- Otherwise, if $G\neq H$, the map $g\mapsto(\det g)\,g$ is a homomorphism. It is injective because $i\notin G$. Its image is a rotation group $R\cong G$, and $G=H\cup i(R\setminus H)$ with $H$ of index 2 in $R$.

In a lattice basis a rotation has integer entries, so $1+2\cos\theta$ is an integer and the order is 1, 2, 3, 4 or 6. The classification of finite rotation groups then leaves 11:

$$C_1,\,C_2,\,C_3,\,C_4,\,C_6;\quad D_2,\,D_3,\,D_4,\,D_6;\quad T,\,O.$$

Each lies in $O$ or $D_6$, which preserve a cubic and a hexagonal lattice. Every lattice is invariant under $i$, so the improper groups built from them also occur.

Each $H$ of index 2 is the kernel of a sign homomorphism, under which elements of odd order have sign $+$. Up to rotations that map $R$ to itself:

| $R$ | $H\to G$ |
|---|---|
| $C_1,\ C_3,\ T$ | none |
| $C_2$ | $C_1\to C_{\mathrm s}$ |
| $C_4$ | $C_2\to S_4$ |
| $C_6$ | $C_3\to C_{3\mathrm h}$ |
| $D_2$ | $C_2\to C_{2\mathrm v}$ |
| $D_3$ | $C_3\to C_{3\mathrm v}$ |
| $D_4$ | $C_4\to C_{4\mathrm v}$; $D_2\to D_{2\mathrm d}$ |
| $D_6$ | $C_6\to C_{6\mathrm v}$; $D_3\to D_{3\mathrm h}$ |
| $O$ | $T\to T_{\mathrm d}$ |

The last column holds 10 classes. With the 11 rotation groups $R$ and the 11 groups $R\times C_i$ the total is 32 crystal classes.

Adjoining $i$ to any $G$ gives $R\times C_i$, hence 11 Laue classes. The result of (a) is the $D_4$ row, and $D_4$, $C_{4\mathrm v}$, $D_{2\mathrm d}$ and $D_{4\mathrm h}=D_4\times C_i$ share the Laue class $D_{4\mathrm h}$.